# Remanence of a rhombohedral ferroelectric poled along [001]: a program that tests the result

```python
# Result under test: a rhombohedral ferroelectric with spontaneous polarization
# Ps along <111>, ideally poled along [001], has remanence Pr = Ps/sqrt(3).
# For a general unit normal n: Pr(n) = Ps*(|n1|+|n2|+|n3|)/sqrt(3).
# Independent road: relaxation of a reduced Landau energy g(p), p = P/Ps,
#   g = -p^2/2 + p^4/4 + K*(px^4+py^4+pz^4 - p^4/3) - e.p
# where K > 0 is the anisotropy and e the reduced electric field.
import itertools
import numpy as np
from scipy.constants import epsilon_0

K = 0.1
rng = np.random.default_rng(4)


def energy(p, e):
    p2 = np.sum(p**2, axis=-1)
    aniso = np.sum(p**4, axis=-1) - p2**2 / 3
    return -p2 / 2 + p2**2 / 4 + K * aniso - p @ e


def gradient(p, e):
    p2 = np.sum(p**2, axis=-1, keepdims=True)
    return -p + p2 * p + K * (4 * p**3 - 4 * p2 * p / 3) - e


def relax(p, e, steps=6000, dt=0.1):
    p = p.copy()
    for _ in range(steps):
        p -= dt * gradient(p, e)
    assert np.max(np.abs(gradient(p, e))) < 1e-8
    return p


# The gradient agrees with finite differences of the energy.
point, field, h = np.array([0.3, -0.5, 0.7]), np.array([0.1, 0.0, 0.2]), 1e-5
numeric = [(energy(point + h * u, field) - energy(point - h * u, field))
           / (2 * h) for u in np.eye(3)]
assert np.allclose(numeric, gradient(point[None, :], field)[0], atol=1e-8)

# Random starts at zero field end on the eight <111> directions only.
zero = np.zeros(3)
minima = relax(rng.uniform(-0.8, 0.8, (300, 3)), zero)
assert np.allclose(np.abs(minima), 1 / np.sqrt(3), atol=1e-6)
n_minima = len({tuple(s) for s in np.sign(minima).astype(int)})
assert n_minima == 8

variants = np.array(list(itertools.product([1, -1], repeat=3))) / np.sqrt(3)
start = variants + 0.01 * rng.uniform(-1, 1, variants.shape)

Ps = 0.40
print(f"spontaneous polarization Ps = {Ps:.2f} C/m^2")
print(f"zero-field Landau minima found = {n_minima}")
print(f"reduced anisotropy K = {K:.2f}")

# Pole and release along three directions, from equal parts of all variants.
released = {}
for hkl, strength in [((0, 0, 1), 0.2), ((1, 1, 0), 0.2), ((1, 1, 1), 0.3)]:
    n = np.array(hkl) / np.linalg.norm(hkl)
    in_field = relax(start, strength * n)
    final = relax(in_field, zero)
    released[hkl] = final
    count = len({tuple(s) for s in np.sign(final).astype(int)})
    remanence = Ps * np.mean(final @ n)
    formula = Ps * np.sum(np.abs(n)) / np.sqrt(3)
    assert abs(remanence - formula) < 1e-6
    assert count == {(0, 0, 1): 4, (1, 1, 0): 2, (1, 1, 1): 1}[hkl]
    assert np.mean(in_field @ n) > np.mean(final @ n) + 0.01
    name = "[" + "".join(map(str, hkl)) + "]"
    print(f"{name} reduced poling field = {strength:.2f}")
    print(f"{name} surviving variants = {count}")
    print(f"{name} reduced P in field = {np.mean(in_field @ n):.4f}")
    print(f"{name} reduced P after release = {np.mean(final @ n):.4f}")
    print(f"{name} remanence = {remanence:.4f} C/m^2")

z = np.array([0.0, 0.0, 1.0])
up = released[(0, 0, 1)]
Pr = Ps / np.sqrt(3)
assert round(Pr, 2) == 0.23
assert np.allclose(up.mean(axis=0)[:2], 0, atol=1e-6)

# Half the change between opposite remanent states is the remanence.
down = relax(relax(up, -0.2 * z), zero)
half_change = Ps * np.mean((up - down) @ z) / 2
assert abs(half_change - Pr) < 1e-6

# A field too weak to switch leaves no net remanence.
weak = relax(relax(start, 0.02 * z), zero)
weak_remanence = Ps * abs(np.mean(weak @ z))
assert weak_remanence < 1e-6

# Unequal volume fractions: same normal part, nonzero transverse part.
up_variants = variants[variants[:, 2] > 0]
fractions = np.array([0.4, 0.3, 0.2, 0.1])
uneven = Ps * fractions @ up_variants
assert abs(uneven[2] - half_change) < 1e-6
assert np.linalg.norm(uneven[:2]) > 0.01

theta = np.degrees(np.arccos(up_variants[0] @ z))
print(f"angle of each variant to [001] = {theta:.2f} deg")
print(f"Pr from formula = {Pr:.4f} C/m^2 = {100 * Pr:.1f} uC/cm^2")
print(f"half change between remanent states = {half_change:.4f} C/m^2")
print(f"remanence after weak reduced field 0.02 = {weak_remanence:.4f} C/m^2")
print("uneven volume fractions =", fractions)
print("uneven mean P (x, y, z) =", np.round(uneven, 4), "C/m^2")

# Sizes of neglected effects; material inputs are rough typical values.
eps_r, E_pole, E_coercive = 5000.0, 1.0e6, 2.5e5   # fields in V/m
induced = epsilon_0 * eps_r * E_pole
E_dep = Pr / (epsilon_0 * eps_r)
assert E_dep > E_coercive
print(f"relative permittivity = {eps_r:.0f}")
print(f"poling field = {E_pole / 1e5:.1f} kV/cm")
print(f"coercive field = {E_coercive / 1e5:.1f} kV/cm")
print(f"linear polarization at poling field = {induced:.4f} C/m^2")
print(f"  relative to Pr = {100 * induced / Pr:.1f} %")
print(f"uncompensated slab, linear estimate of field = {E_dep/1e5:.0f} kV/cm")

back = 0.03
weights = np.where(variants[:, 2] > 0, (1 - back) / 4, back / 4)
P_back = Ps * weights @ variants @ z
assert abs(P_back - Pr * (1 - 2 * back)) < 1e-12
print(f"back-switched volume = {100 * back:.0f} %")
print(f"  remanence then = {P_back:.4f} C/m^2")

pyro, warming = 6e-4, 20.0
loss = pyro * warming
print(f"pyroelectric loss rate = {pyro:.1e} C/(m^2 K)")
print(f"loss on warming by {warming:.0f} K = {loss:.4f} C/m^2")
print(f"  relative to Pr = {100 * loss / Pr:.1f} %")

tilt = np.radians(2.0)
azimuth = np.radians(np.arange(0, 360, 5))
normals = np.column_stack([np.sin(tilt) * np.cos(azimuth),
                           np.sin(tilt) * np.sin(azimuth),
                           np.full(azimuth.size, np.cos(tilt))])
projections = Ps * up_variants @ normals.T
assert np.allclose(projections.mean(axis=0), Pr * np.cos(tilt), atol=1e-12)
equal_change = 100 * (projections.mean() / Pr - 1)
single_change = 100 * np.max(np.abs(projections / Pr - 1))
print(f"cut misorientation = {np.degrees(tilt):.1f} deg")
print(f"  change of Pr, equal fractions = {equal_change:.3f} %")
print(f"  largest change, single variant = {single_change:.1f} %")

# Rhombohedral cell built from its metric: edges are rows of the factor.
alpha = np.radians(89.9)
metric = np.full((3, 3), np.cos(alpha)) + (1 - np.cos(alpha)) * np.eye(3)
edges = np.linalg.cholesky(metric)
diagonal = edges.sum(axis=0) / np.linalg.norm(edges.sum(axis=0))
face = np.cross(edges[0], edges[1])
face /= np.linalg.norm(face)
P_edge, P_face = Ps * diagonal @ edges[2], Ps * diagonal @ face
assert P_face < Pr < P_edge
print(f"rhombohedral angle = {np.degrees(alpha):.1f} deg")
print(f"  projection on cell edge = {P_edge:.4f} C/m^2")
print(f"  projection on face normal = {P_face:.4f} C/m^2")

print("no test failed")
```

Running it gives:

```
spontaneous polarization Ps = 0.40 C/m^2
zero-field Landau minima found = 8
reduced anisotropy K = 0.10
[001] reduced poling field = 0.20
[001] surviving variants = 4
[001] reduced P in field = 0.8633
[001] reduced P after release = 0.5774
[001] remanence = 0.2309 C/m^2
[110] reduced poling field = 0.20
[110] surviving variants = 2
[110] reduced P in field = 1.0364
[110] reduced P after release = 0.8165
[110] remanence = 0.3266 C/m^2
[111] reduced poling field = 0.30
[111] surviving variants = 1
[111] reduced P in field = 1.1254
[111] reduced P after release = 1.0000
[111] remanence = 0.4000 C/m^2
angle of each variant to [001] = 54.74 deg
Pr from formula = 0.2309 C/m^2 = 23.1 uC/cm^2
half change between remanent states = 0.2309 C/m^2
remanence after weak reduced field 0.02 = 0.0000 C/m^2
uneven volume fractions = [0.4 0.3 0.2 0.1]
uneven mean P (x, y, z) = [0.0924 0.0462 0.2309] C/m^2
relative permittivity = 5000
poling field = 10.0 kV/cm
coercive field = 2.5 kV/cm
linear polarization at poling field = 0.0443 C/m^2
  relative to Pr = 19.2 %
uncompensated slab, linear estimate of field = 52 kV/cm
back-switched volume = 3 %
  remanence then = 0.2171 C/m^2
pyroelectric loss rate = 6.0e-04 C/(m^2 K)
loss on warming by 20 K = 0.0120 C/m^2
  relative to Pr = 5.2 %
cut misorientation = 2.0 deg
  change of Pr, equal fractions = -0.061 %
  largest change, single variant = 5.0 %
rhombohedral angle = 89.9 deg
  projection on cell edge = 0.2313 C/m^2
  projection on face normal = 0.2305 C/m^2
no test failed
```
